Depletion time and kink for a two-phase source

Premises and notation

A solid source starts with n₁ mol of AB_a (phase 1) and n₂ mol of AB_b (phase 2). Both amounts are positive, and phase 1 is the richer in B, so a > b. Each formula is written per atom of A, so the amount of a phase equals the amount of A that it holds. The total amount of A and the mean B/A ratio of the charge are

N₀ = n₁ + n₂,   x₀ = (a n₁ + b n₂)/N₀,

with b < x₀ < a. The amounts remaining at time t are N₁(t) and N₂(t). The fluxes J_A and J_B are the moles of A atoms and of B atoms that leave the source per unit time, summed over all gas species.

The results rest on four premises.

(i) The temperature T and total pressure P are constant. Both solids have fixed compositions, and no third condensed phase forms.

(ii) The feed is an inert carrier gas with a transport agent X₂ and contains neither A nor B. The partial pressure p_X of the agent in the source is held constant.

(iii) A leaves in a single gas species G = AB_cX_k, with 0 ≤ c < b. B leaves in G and as B₂. The partial pressure of G is q, and that of B₂ is p.

(iv) The gas is ideal and leaves at a constant total molar flow F, in equilibrium with the solids present. This flow carries all the transport. The amount of gas stored in the source is taken as zero, so its composition adjusts without delay.

Problem 1. Constant fluxes

Show that the fluxes are constant while both solids are present, and express them through the partial pressures.

Solution. Let g₁ and g₂ be the molar Gibbs energies of the solids, and let μ_A and μ_B be the chemical potentials per mole of atoms. Equilibrium with both solids requires

μ_A + aμ_B = g₁,   μ_A + bμ_B = g₂.   (1)

Because a differs from b, these equations have a single solution. With a star marking coexistence, it is

μ_B* = (g₁ − g₂)/(a − b),   μ_A* = (a g₂ − b g₁)/(a − b).   (2)

Let R be the gas constant, p° the standard pressure and μ° a standard chemical potential. The equilibria that form B₂ and G give

μ°(B₂) + RT ln(p/p°) = 2μ_B,
μ°(G) + RT ln(q/p°) = μ_A + cμ_B + (k/2)[μ°(X₂) + RT ln(p_X/p°)].   (3)

The amounts of the solids appear in neither (2) nor (3). The pressures therefore keep fixed values p* and q* as long as some of each solid remains. Equation (3) also shows that p* is independent of p_X, while q* is proportional to p_X^(k/2).

Each species leaves at F times its mole fraction. Counting atoms gives

J_A = F q*/P,   J_B = F(c q* + 2p*)/P,
r = J_B/J_A = c + 2p*/q*.   (4)

Both fluxes are constant. Their ratio r is the B/A ratio of the material carried away, and it exceeds c.

Problem 2. The amounts of the two phases

Find N₁(t) and N₂(t) during coexistence. Can a phase grow while the source as a whole loses material?

Solution. Conservation of A and of B requires

dN₁/dt + dN₂/dt = −J_A,
a dN₁/dt + b dN₂/dt = −J_B.   (5)

Subtracting b times the first equation from the second eliminates N₂. Subtracting the second from a times the first eliminates N₁. The resulting rates are constant, and integration gives

N₁(t) = n₁ − t(J_B − bJ_A)/(a − b),
N₂(t) = n₂ − t(aJ_A − J_B)/(a − b).   (6)

The two combinations of fluxes are J_A(r − b) and J_A(a − r), so r decides the signs of the rates:

• For r > a, phase 1 shrinks and phase 2 grows. The gas removes more B per A than either solid contains, and conversion of phase 1 into phase 2 supplies the difference.
• For b < r < a, both phases shrink.
• For r < b, phase 2 shrinks and phase 1 grows.

At r = a the amount of phase 2 stays constant, and at r = b that of phase 1 does.

Problem 3. The depletion time

Find which phase vanishes first, when it vanishes, and how much solid is left.

Solution. Setting N₁ = 0 in (6) gives

t₁ = n₁(a − b)/(J_B − bJ_A).   (7)

This is the depletion time of phase 1 provided that it is positive and phase 2 has not vanished earlier. Setting N₂ = 0 gives the corresponding time for phase 2,

t₂ = n₂(a − b)/(aJ_A − J_B).   (8)

The time t₁ is positive and finite for r > b. At that time (6) gives

N₂(t₁) = n₂ − n₁(a − r)/(r − b) = N₀(r − x₀)/(r − b).

Since N₂ starts positive and is linear in time, it stays positive up to and including t₁ if r > x₀. For b < r < x₀ it reaches zero earlier. The inequality r > x₀ already implies r > b, so it covers both conditions attached to (7). In the same way, t₂ is positive for r < a, and N₁(t₂) = N₀(x₀ − r)/(a − r). There are three outcomes:

• For r > x₀, phase 1 vanishes at t₁ and phase 2 survives.
• For r < x₀, phase 2 vanishes at t₂ and phase 1 survives.
• For r = x₀, both vanish together at N₀/J_A.

From here on take r ≠ x₀. Write t_d for the first depletion time and z for the B/A ratio of the survivor, so that z = b in the first case and z = a in the second. The amount left is then

N_d = N₀ − J_A t_d = N₀(r − x₀)/(r − z).   (9)

The derivation of (5) to (9) used the two fixed solid compositions and constant fluxes with J_A > 0. These equations therefore hold for any set of gas species that meets those conditions.

Problem 4. The fluxes after depletion

Find the gas composition and the fluxes over the surviving phase, and check that the vanished phase does not form again.

Solution. One of the two conditions (1) is now lost, so p is free to change. Put u = p/p*. By (3), μ_B shifts from its coexistence value by (RT/2) ln u. The remaining condition keeps μ_A + zμ_B constant, so μ_A + cμ_B shifts by −(z − c)(RT/2) ln u. The second line of (3) then gives

q = q* u^(−(z − c)/2).   (10)

A single solid of fixed composition must lose its elements in its own ratio. With primes marking the fluxes after depletion, this means J_B′ = zJ_A′, or c + 2p/q = z. Inserting (10) and using 2p*/q* = r − c from (4) gives

(r − c) u^(1 + (z − c)/2) = z − c.

Both r − c and z − c are positive, so there is one positive root,

u = [(z − c)/(r − c)]^(2/(2 + z − c)).   (11)

The flux of A is proportional to q and changes by the factor

w = J_A′/J_A = [(r − c)/(z − c)]^((z − c)/(2 + z − c)).   (12)

To check stability, consider turning one mole of phase 2 into phase 1 with B taken from the gas. The Gibbs energy change is

ΔG = g₁ − g₂ − (a − b)μ_B = −(a − b)(RT/2) ln u.

If phase 2 survives, then r > z, so u < 1 and ΔG > 0: phase 1 cannot form again. If phase 1 survives, then r < z, so u > 1 and ΔG < 0: phase 1 is stable against conversion into phase 2. The new fluxes thus stay constant until the source is empty, at

t_end = t_d + N_d/(wJ_A).   (13)

Problem 5. The kink in transported mass

Define the transported mass m(t) as the mass of A and B that has left the source. It equals the mass loss of the charge, because X enters and leaves with the gas. Find m(t) and its change of slope at t_d.

Solution. With molar masses M_A and M_B, the slopes before and after depletion are

S = J_A(M_A + rM_B),   S′ = wJ_A(M_A + zM_B).   (14)

The fluxes are finite, so m is continuous and consists of two straight lines:

m(t) = S t for 0 ≤ t ≤ t_d,
m(t) = S t_d + S′(t − t_d) for t_d ≤ t ≤ t_end.   (15)

They meet with the slope ratio

S′/S = w(M_A + zM_B)/(M_A + rM_B).   (16)

The curve has a kink at t_d whenever this ratio differs from 1.

The transported mass of A alone has the slopes M_A J_A and wM_A J_A. By (12), w > 1 when phase 1 vanishes and w < 1 when phase 2 vanishes, so this curve has a kink in both cases. In the total mass, the second factor of (16) lies on the opposite side of 1 from w. The two factors compete, and the total mass can bend in the opposite direction to the mass of A.

Problem 6. A mixed VO₂ and V₂O₃ source

A model source holds 6 mmol of VO₂ and 2 mmol of V₂O₃ under chlorine in an inert carrier gas. The total pressure is 100 kPa and the outgoing flow is 0.2 mmol/s. Take the atomic masses as 50.94 amu for V and 16.00 amu for O.

Assume that the two oxides have fixed compositions and coexist, with no other solid between or beyond them in composition. Assume also that VOCl₃ and O₂ are the sole gaseous products, with assumed coexistence pressures p* = 20 Pa for O₂ and q* = 5 Pa for VOCl₃. All the results that follow belong to this model.

Find the depletion time and the kink.

Solution. Take A = V, B = O and X = Cl. Per vanadium atom, V₂O₃ is VO_(3/2), and each mole of V₂O₃ counts as two moles of that phase. Hence a = 2, b = 3/2, n₁ = 6 mmol, n₂ = 4 mmol and x₀ = 1.80. For VOCl₃, c = 1 and k = 3. The transport reactions are

VO₂ + (3/2)Cl₂ ⇌ VOCl₃ + (1/2)O₂,
VO_(3/2) + (3/2)Cl₂ ⇌ VOCl₃ + (1/4)O₂.

Equations (7) and (8) become

t₁ = n₁/(2J_O − 3J_V),   t₂ = n₂/(4J_V − 2J_O).   (17)

Equation (4) gives J_V = 0.0360 mmol/h, J_O = 0.324 mmol/h and r = 9. Since r > x₀, VO₂ vanishes first, at

t₁ = 11.1 h.

The ratio r also exceeds a, so the lower oxide grows during this stage. For each mole of vanadium carried away, 2r − 3 = 15 mol of VO₂ is consumed and 2r − 4 = 14 mol of VO_(3/2) is formed. By (9), the source holds 9.60 mmol of VO_(3/2) at t₁, which is 96 % of its initial vanadium.

With z = 3/2, equations (11) and (12) read

u = [2(r − 1)]^(−4/5) = 0.109,   w = [2(r − 1)]^(1/5) = 1.74.

The oxygen pressure falls to 2.18 Pa, and the vanadium flux rises to 0.0627 mmol/h. The kink lies at a transported mass of 78.0 mg, where the slope falls from 7.02 mg/h to 4.70 mg/h. The source thus loses mass more slowly after the kink while delivering vanadium faster. It is empty at t_end = 164 h, when (15) gives 797 mg, the initial mass of the charge.

Problem 7. Changing the chlorine pressure

For the same model charge, flow, temperature and total pressure, (a) repeat the calculation with the chlorine pressure multiplied by 16, and (b) find a chlorine pressure at which the total transported mass shows no kink at depletion.

Solution. (a) By Problem 1, p* is unchanged and q* scales as the chlorine pressure to the power 3/2, reaching 320 Pa. Then J_V = 2.30 mmol/h, J_O = 2.59 mmol/h and r = 1.125.

Now r < b, so VO₂ grows and the expression for t₁ is negative. The lower oxide vanishes instead, and (17) gives

t₂ = 0.992 h.

At that time the source holds 7.71 mmol of VO₂. With z = 2,

u = (r − 1)^(−2/3) = 4,   w = (r − 1)^(1/3) = 0.500.

The oxygen pressure rises and the vanadium flux falls. The slope of the total mass drops from 159 mg/h to 95.5 mg/h, and the source is empty at 7.69 h.

(b) On the branch where VO₂ vanishes first, setting (16) equal to 1 gives

[2(r − 1)]^(1/5) (M_V + (3/2)M_O) = M_V + rM_O.

Numerical solution yields a root r = 2.99, which exceeds x₀ and so lies on this branch. By (4), it requires q* = 2p*/(r − 1) = 20.1 Pa, reached at 2.53 times the chlorine pressure of Problem 6. VO₂ then vanishes at t₁ = 13.9 h. The total transported mass passes through this time with unchanged slope, while the transported vanadium mass has a kink at which its slope rises by the factor w = 1.32.